# How dilution makes quasi-steady oxygen diffusion accurate in dry silicon oxidation

## A fast reaction, on the back of an envelope

Let dry oxygen grow an oxide of thickness $x$ on flat silicon. O$_2$ molecules dissolve at the gas-side surface to a concentration $C$, diffuse through the oxide with diffusivity $D$, and react at the silicon. Suppose first that the reaction is so fast that no dissolved oxygen survives there. If the concentration profile is steady, it is a straight line from $C$ to zero, and the flux is $DC/x$.

The reaction Si + O$_2$ → SiO$_2$ binds one molecule per formula unit. With $N$ formula units per volume, the thickness grows at the rate

$$\frac{dx}{dt}=\frac{DC}{Nx}=\frac{eD}{x},\qquad e=\frac{C}{N},$$

so that $x^2=2eDt$. For $C=5\times10^{16}$ cm$^{-3}$ and $N=2.2\times10^{22}$ cm$^{-3}$, $e=2.3\times10^{-6}$.

Diffusion across the film takes a time of order $x^2/D$. In that time the boundary advances by about $ex$, a few millionths of the thickness. The profile therefore has ample time to follow the boundary. The diffusivity has dropped out of this comparison, because a larger $D$ speeds up the growth and the adjustment alike.

The argument has a gap. It compares a moving boundary with a profile that has already formed. If the gas is suddenly changed, the profile needs a time of order $x^2/D$ to respond, however small $e$ is. Dilution makes the thickness lost in that time small; it does not make the flux right during it.

## The full problem

Now let the reaction have a finite rate coefficient $k$. Measure $y$ from the gas-side surface, in the frame where existing oxide is at rest; new oxide appears at $y=x(t)$. Assume constant $D$, $k$ and $C$, no lateral variation, no trapping and no resistance on the gas side. With $c_i=c(x,t)$ and $x'=dx/dt$,

$$c_t=Dc_{yy},\qquad c(0,t)=C,\qquad Nx'=kc_i .$$

One more condition is needed at the silicon. Arriving molecules either react or remain dissolved in the newly formed layer, which is filled at concentration $c_i$:

$$-Dc_y(x,t)=kc_i+c_ix' .$$

The quasi-steady approximation drops $c_t$ and the small loading term $c_ix'$. The profile is then linear, $c=C-gy$, with $Dg=k(C-gx)$. Hence $g=kC/(D+kx)$ and

$$c=C\left(1-\frac{ky}{D+kx}\right),\qquad x'=\frac{ek}{1+q},\qquad q=\frac{kx}{D}.$$

The number $q$ compares the resistance of diffusion with that of the reaction. Integrating $(1+kx/D)\,dx=ek\,dt$ from bare silicon and multiplying by $2D/k$ gives the linear-parabolic law

$$x^2+Ax=Bt,\qquad A=\frac{2D}{k},\qquad B=2De .$$

In this approximation $xx'/D=eq/(1+q)<e$, so the boundary is slow at every thickness.

## An identity for the growth time

The error can be found without solving the diffusion equation. Define the first moment of the dissolved oxygen, $M=\int_0^x yc\,dy$. Its upper limit moves, so

$$\frac{dM}{dt}=xx'c_i+D\int_0^x yc_{yy}\,dy .$$

Integration by parts gives $\int_0^x yc_{yy}\,dy=xc_y(x)-(c_i-C)$. The interface condition gives $Dc_y(x)=-kc_i-c_ix'$. Therefore

$$\frac{dM}{dt}=xx'c_i-kxc_i-xx'c_i-Dc_i+DC .$$

The two loading terms cancel. Substituting $c_i=Nx'/k$,

$$\frac{dM}{dt}=DC-N\left(x+\frac Dk\right)x' .$$

For a bare start $x(0)=M(0)=0$, and integration over time yields

$$t=\frac{N}{DC}\left(\frac{x^2}{2}+\frac{Dx}{k}\right)+\frac{M}{DC}.$$

The first term is the quasi-steady time $t_{\rm qs}=(x^2+Ax)/B$. The second is the whole error, and no approximation has been made within the stated model.

The error is also bounded. By the maximum principle, an extreme value of $c$ outside the range from 0 to $C$ could first appear only at the silicon. A positive maximum there is impossible, because $c_i>0$ makes $c_y<0$, so the concentration just inside is higher. A value just below zero would make $c_y>0$, so the concentration just inside would be lower still. Hence $0\le c\le C$ and $0\le M\le Cx^2/2$, which gives

$$0\le t-t_{\rm qs}\le\frac{x^2}{2D},\qquad \frac{t-t_{\rm qs}}{t_{\rm qs}}\le\frac{ex^2}{x^2+Ax}<e .$$

For growth from bare silicon, the true thickness at any time never exceeds the quasi-steady one, and the time to reach a given thickness exceeds the quasi-steady time by a fraction smaller than $e$.

## The leading correction

For small $e$ the bound can be replaced by a value. Measure length in $D/k$, concentration in $C$ and time in $D/(k^2e)$. The scaled diffusion equation is $eu_\tau=u_{zz}$, and the interface condition is $-u_z=u+eu^2$. Once any starting transient has passed, the profile differs from the quasi-steady one by terms of order $e$. To leading order $M$ may thus be computed from the linear profile:

$$M=C\left[\frac{x^2}{2}-\frac{kx^3}{3(D+kx)}\right]=Cx^2\left[\frac12-\frac{q}{3(1+q)}\right]=Cx^2\,\frac{3+q}{6(1+q)} .$$

The extra time is

$$L=\frac{M}{DC}=\frac{x^2}{6D}\,\frac{3+q}{1+q}.$$

Since $Ax=2x^2/q$, the quasi-steady time is $t_{\rm qs}=x^2(q+2)/(2Deq)$, and

$$\frac{L}{t_{\rm qs}}=\frac e3\,\frac{q(q+3)}{(q+1)(q+2)}<\frac e3 .$$

The inequality holds because the denominator is $q^2+3q+2$ and the numerator is $q^2+3q$. For a thin film, $q\ll1$, the fraction falls to $eq/2$: the reaction sets the pace and the dissolved oxygen is nearly uniform. For a thick film it approaches $e/3$.

The growth rate at given thickness follows by differentiating the time. Write $L=(D/k^2)(q^3+3q^2)/[6(1+q)]$. Then, with $dq/dx=k/D$,

$$\frac{dL}{dx}=\frac1k\,\frac{(3q^2+6q)(1+q)-(q^3+3q^2)}{6(1+q)^2}=\frac1k\,\frac{q^3+3q^2+3q}{3(1+q)^2}=\frac1k\,\frac{(1+q)^3-1}{3(1+q)^2}.$$

Dividing by $dt_{\rm qs}/dx=(1+q)/(ek)$ gives the fractional increase in time per thickness. To leading order this is the fractional loss of rate,

$$\frac e3\left[1-\frac{1}{(1+q)^3}\right].$$

## Comparison with solutions of the full problem

The fast-reaction case can be solved in closed form. Put $x=2s\sqrt{Dt}$ with constant $s$, and

$$c=C\left[1-\frac{\operatorname{erf}(y/2\sqrt{Dt})}{\operatorname{erf}s}\right].$$

This satisfies the diffusion equation and vanishes at $y=x$, so there is no loading term. The arriving flux is $C\sqrt{D/(\pi t)}\,e^{-s^2}/\operatorname{erf}s$, where the e raised to $-s^2$ is the base of natural logarithms. It must equal $Nx'=Ns\sqrt{D/t}$, hence

$$\sqrt\pi\,s\,\exp(s^2)\operatorname{erf}s=\frac CN .$$

For small $s$, $\exp(s^2)\approx1+s^2$ and $\operatorname{erf}s\approx(2/\sqrt\pi)(s-s^3/3)$. The left side becomes $2s^2(1+2s^2/3)$, so $2s^2\approx e(1-e/3)$ and

$$x^2=4s^2Dt\approx2eDt\left(1-\frac e3\right).$$

This agrees with the limit $q\to\infty$ found from the moment. At $e=2.27\times10^{-6}$ the numerical root gives a relative loss in $x^2$ of $7.58\times10^{-7}$, equal to $e/3$ at this precision. At $e=1$ the loss is 23 %, so with a fast reaction the quasi-steady law does fail when the oxygen is not dilute.

For finite $k$, the moving-boundary equations were solved numerically from $q=0.05$, with a quasi-steady initial profile, to $q=1.214$. The leading formula predicts an extra time $L(1.214)-L(0.05)=0.4665\,D/k^2$ and a rate loss of $0.3026\,e$.

| $e$ | extra time / $(D/k^2)$ | rate loss / $e$ |
|---|---|---|
| 1 | 0.4138 | 0.2116 |
| 0.1 | 0.4595 | 0.2895 |
| 0.01 | 0.4658 | 0.3013 |
| $2.27\times10^{-6}$ | 0.4665 | 0.3026 |

The results approach the prediction as $e$ falls. In each run the extra time also matched the change in the computed moment to within one part in $10^4$, which tests the identity even where $e$ is not small.

## A 100 nm dry oxide

Take rough typical values for dry oxidation near 1000 °C and 1 atm: the $C$ and $N$ above, $D=7\times10^{-9}$ cm$^2$/s and $k=8.5\times10^{-4}$ cm/s. At $x=100$ nm $=10^{-5}$ cm,

$$q=\frac{(8.5\times10^{-4})(10^{-5})}{7\times10^{-9}}=1.21 .$$

The law has $A=165$ nm and $B=1.15\times10^4$ nm$^2$/h, so

$$t_{\rm qs}=\frac{100^2+165\times100}{1.15\times10^4}\ \text{h}\approx2.3\ \text{h}=8.3\times10^3\ \text{s}.$$

The diffusion time $x^2/D$ is 14.3 ms, and the extra growth time is

$$L=14.3\ \text{ms}\times\frac{4.21}{6\times2.21}=4.5\ \text{ms},$$

a fraction $5.4\times10^{-7}$ of the growth time. The rigorous bound is 7.1 ms. The film holds $3.6\times10^{11}$ dissolved molecules per cm$^2$, against $2.2\times10^{17}$ bound ones.

Now let a 100 nm oxide start free of dissolved oxygen when the gas is admitted. Relative to quasi-steady growth from the same thickness, the identity with $M(0)=0$ gives a delay $M/(DC)$. It rises from zero as the film fills, and after a few diffusion times, when the profile has formed, it equals $L$ apart from corrections of relative order $e$. At $t=0.05\,x^2/D$ the flux into the reaction is only 0.6 % of its quasi-steady value; at $0.5\,x^2/D$ it is 83 %, and at $x^2/D$ it is 98 %. The quasi-steady flux is thus badly wrong for several milliseconds. The thickness lost is nevertheless only about $x'L=4\times10^{-5}$ nm. In general

$$\frac{x'L}{x}=e\,\frac{q(q+3)}{6(1+q)^2}\le\frac{3e}{16}.$$

The derivative of the middle expression has the sign of $3-q$, so the maximum lies at $q=3$.

## What limits the estimate in practice

Accurate quasi-steady diffusion does not make the growth model equally accurate. Real dry oxidation starts faster than the linear-parabolic law. If the first 20 nm, a rough depth for this regime, took no time at all, the growth time would fall by 14 %. With rough activation energies of 1.2 eV for $B$ and 2.0 eV for $B/A$, a temperature error of 1 K changes the rate at 100 nm by 1.1 %. Film stress can matter too: if a pressure of 0.1 GPa acts with an activation volume of 0.01 nm$^3$, both illustrative values, $D$ falls by 5.5 % and the rate by 3.1 %, with $k$ and $C$ held fixed. The result is sensitive to the activation volume: at 0.065 nm$^3$ the same pressure would lower $D$ by 31 % and the rate by 20 %. Each of these effects exceeds the quasi-steady error by more than a factor of a thousand.

Trapping would enlarge the quasi-steady error itself. Suppose that $K$ immobile molecules accompany each mobile one in local equilibrium. Storage and loading both grow by $1+K$, so the loading terms still cancel in the identity and $M$ is replaced by $(1+K)M$. As long as $e(1+K)$ is small, the extra time grows by the same factor. An error of 1 % in the example would need $1+K\approx1.8\times10^4$. The diffusion equation becomes $(1+K)c_t=Dc_{yy}$, so the time the profile needs to respond to a change also grows, to order $(1+K)x^2/D$.

Within this diffusion-reaction model, with any traps in local equilibrium, two conditions together are therefore enough to make the approximation safe at any thickness: the oxygen stored in the film, trapped molecules included, is small compared with the oxygen bound in it, and the gas and temperature change little during the response time, $x^2/D$ without trapping and $(1+K)x^2/D$ with it. The first is sufficient but not necessary for thin films, where the error is only about $e(1+K)q/2$. The second matters for the flux at each moment and also for the thickness added in a short step on an existing oxygen-free oxide, which falls short by about $L$ divided by the step time, however small $e$ is. On a 1 µm oxide with the values above, $L=0.27$ s, so a 10 s step loses 2.7 % of its growth. The numerical output lists the values used here.

## Calculated quantities

```
INPUTS (rough typical values)
dissolved O2 C = 5.0e+16 cm^-3, bound O2 N = 2.2e+22 cm^-3
D = 7.0e-09 cm^2/s, k = 8.5e-04 cm/s, T = 1273.15 K
thickness x = 100 nm
QUASI-STEADY GROWTH
dilution e = C/N = 2.273e-06
q = k x/D = 1.214
A = 164.7 nm, B = 11455 nm^2/h
growth time = 8319 s = 2.31 h
growth rate at x = 0.523 nm/min
diffusion time x^2/D = 14.29 ms
boundary speed ratio x x'/D = 1.246e-06
FULL MOVING-BOUNDARY SOLUTION, grown to the same q
start q = 0.05, predicted extra time = 0.46650 D/k^2
e = 1.000e+00: extra time = 0.41375 D/k^2, rate loss/e = 0.21156
e = 1.000e-01: extra time = 0.45953 D/k^2, rate loss/e = 0.28947
e = 1.000e-02: extra time = 0.46578 D/k^2, rate loss/e = 0.30125
e = 1.000e-03: extra time = 0.46643 D/k^2, rate loss/e = 0.30249
e = 2.273e-06: extra time = 0.46650 D/k^2, rate loss/e = 0.30263
small-e formula: rate loss/e = 0.30263
FAST-REACTION LIMIT, relative loss of x^2 at equal time
actual e: 7.5757e-07; e/3 = 7.5758e-07
e = 1 (not dilute): 0.231
GAS SWITCHED ON OVER AN O2-FREE OXIDE OF THICKNESS x
t = 0.05 x^2/D: flux/quasi-steady flux = 0.0063
t = 0.20 x^2/D: flux/quasi-steady flux = 0.3769
t = 0.50 x^2/D: flux/quasi-steady flux = 0.8316
t = 1.00 x^2/D: flux/quasi-steady flux = 0.9813
t = 2.00 x^2/D: flux/quasi-steady flux = 0.9998
delay, computed = 4.532 ms
thickness lost = 3.95e-05 nm
largest lost fraction over all q = 0.1875 e, at q = 3.00
ERROR OF THE QUASI-STEADY LAW IN THE EXAMPLE
extra time, formula = 4.531 ms
relative error of time = 5.447e-07
relative error of rate = 6.878e-07
rigorous bound on extra time = 7.14 ms
dissolved O2 = 3.63e+11 cm^-2, bound O2 = 2.20e+17 cm^-2
NEGLECTED EFFECTS (rough inputs)
fast first 20 nm: saves up to 14.0 % of the time
1 K error (B: 1.2 eV, B/A: 2.0 eV): 1.12 % of the rate
stress 0.1 GPa, activation volume 0.01 nm^3:
  D falls by 5.5 %, rate by 3.1 %
storage factor 1+K for a 1 % time error = 1.84e+04
```
